# Why a site-local self-energy cannot describe a correlated singlet dimer

Consider two equivalent sites, one orbital on each, and two electrons on average. Let \(t>0\) be the hopping amplitude and \(U>0\) the on-site repulsion:

\[
H=-t\sum_\sigma\left(c_{1\sigma}^\dagger c_{2\sigma}+c_{2\sigma}^\dagger c_{1\sigma}\right)+U\sum_{i=1,2}\left(n_{i\uparrow}-\tfrac12\right)\left(n_{i\downarrow}-\tfrac12\right).
\]

The chemical potential is then zero, and the constant Hartree term \(U/2\) is already removed from the self-energy \(\Sigma(z)\). Three symmetries restrict \(\Sigma\):

- Exchange of the sites gives \(\Sigma_{11}=\Sigma_{22}\) and \(\Sigma_{12}=\Sigma_{21}\).
- The particle-hole map \(c_{i\sigma}\to(-1)^ic_{i\sigma}^\dagger\) leaves \(H\) unchanged and makes \(\Sigma_{11}\) odd and \(\Sigma_{12}\) even in \(z\).
- The sign change \(c_{2\sigma}\to-c_{2\sigma}\) is equivalent to \(t\to-t\), so \(\Sigma_{12}\) is odd in \(t\).

Since \(\Sigma\) is an energy, \(\Sigma_{12}=t\,F(z^2/t^2,U^2/t^2)\), where the sign of \(U\) drops out by a particle-hole map of one spin species. No symmetry sets \(F\) to zero.

## The belief and its appeal

In the usual monoclinic phase of VO₂, called M1, all vanadium atoms form pairs, and the dimer above idealizes one pair. The belief is this: the repulsion acts within each atom, and the hopping is already in the one-electron Hamiltonian, so a frequency-dependent self-energy on each atom should suffice for the singlet pair.

A comparison of gaps can seem to support it. Take the round parameters \(t=0.5\) eV and \(U=3\) eV. The self-energy of an isolated half-filled site, \(U^2/(4z)\), placed on both sites, gives a gap of 2.54 eV; the exact dimer has 2.61 eV. But a local interaction does not imply a local self-energy, because the electrons it scatters propagate between sites.

## The exact self-energy

Define \(b=(c_1+c_2)/\sqrt2\) and \(a=(c_1-c_2)/\sqrt2\), with hopping energies \(-t\) and \(+t\). The closed-shell states \(|b^2\rangle\) and \(|a^2\rangle\) are the sum and difference, divided by \(\sqrt2\), of an ionic state (energy \(+U/2\)) and a covalent singlet (energy \(-U/2\)). Their mean interaction energy is therefore zero and their coupling is \(U/2\):

\[
H_{\rm pair}=\begin{pmatrix}-2t&U/2\\U/2&2t\end{pmatrix},\qquad E_0=-R,\quad R=\sqrt{4t^2+U^2/4}.
\]

The other two-electron states have energies \(\pm U/2\), states with one or three electrons have \(\pm t\), and the empty and full states have \(U/2\). All lie above \(-R\). The ground state is thus the singlet

\[
|0\rangle=\cos\varphi\,|b^2\rangle-\sin\varphi\,|a^2\rangle,\qquad \cos2\varphi=2t/R .
\]

Removing a \(b\) electron leaves one \(b\) electron, of energy \(-t\), so the pole is at \(E_0-(-t)=t-R\), with weight \(\cos^2\varphi\). Adding a \(b\) electron to the \(a^2\) part gives a three-electron state of energy \(-t+2t=t\), so the pole is at \(t+R\), with weight \(\sin^2\varphi\). Hence

\[
G_b=\frac{\cos^2\varphi}{z-t+R}+\frac{\sin^2\varphi}{z-t-R}
=\frac{z-t-R\cos2\varphi}{(z-t)^2-R^2}
=\frac{z-3t}{(z-t)^2-R^2}.
\]

Because \((z-t)^2-4t^2=(z-3t)(z+t)\),

\[
G_b^{-1}=z+t-\frac{U^2/4}{z-3t}.
\]

Without interaction the inverse is \(z+t\), so Dyson's equation gives \(\Sigma_b=(U^2/4)/(z-3t)\). Replacing \(t\) by \(-t\) gives \(\Sigma_a=(U^2/4)/(z+3t)\). Half the sum and half the difference are the site components:

\[
\Sigma_{11}=\frac{U^2}{4}\frac{z}{z^2-9t^2},\qquad
\Sigma_{12}=\frac{U^2}{4}\frac{3t}{z^2-9t^2}.
\]

These have the required parities. At \(z=0\), \(\Sigma_{12}=-U^2/(12t)=-9/6=-1.5\) eV, or \(-0.055\) hartree, three times the bare hopping in size.

This static value is not a new band parameter. It would suggest a splitting \(2(t-\Sigma_{12}(0))=4.0\) eV. The highest removal pole is \(t-R\) and the lowest addition pole, in \(G_a\), is \(R-t\), so the true gap is \(2(R-t)=2(1.803-0.5)=2.61\) eV. The frequency dependence matters.

## No site-diagonal substitute

The off-diagonal element of \(G^{-1}=z-h-\Sigma\) is \(t-\Sigma_{12}\), since \(h_{12}=-t\). Any site-diagonal self-energy, even one that differs between sites or spins, leaves it equal to \(t\). The exact element differs from \(t\) whenever \(U\) and \(t\) are nonzero. This already excludes a local self-energy for the full Green's function.

A sharper contradiction appears at low energy. Set \(z=i\omega\), \(\omega>0\), and write the exact inverse with

\[
X=\omega\left[1+\frac{U^2}{4(\omega^2+9t^2)}\right],\qquad
T=t+\frac{3tU^2}{4(\omega^2+9t^2)},
\]

so that its diagonal is \(iX\) and its off-diagonal element is \(T\). Inverting the two-by-two matrix gives

\[
g\equiv-\operatorname{Im}G_{11}=\frac{X}{X^2+T^2},\qquad c\equiv G_{12}=\frac{T}{X^2+T^2}.
\]

For a local self-energy \(S\), equal on both sites and particle-hole symmetric, \(i\omega-S=iy\) with real \(y\). Then \(X\to y\), \(T\to t\), and

\[
g^2+c^2=\frac{1}{y^2+t^2}=\frac{c}{t}.
\]

In a gapped system \(G_{11}\) is regular and odd at \(z=0\), so \(g(0)=0\). This leaves \(c(0)=0\), the case of a self-energy that diverges at zero energy, or \(c(0)=1/t=2.0\) eV⁻¹, the case of one that vanishes there. The exact dimer has

\[
c(0)=\frac1{T(0)}=\frac{12t}{U^2+12t^2}=\frac{6}{9+3}=0.5\ \text{eV}^{-1},
\]

strictly between the two. A gap and the correct static intersite propagator are incompatible in this local class.

## Matching the site-diagonal part gives the wrong bond

Suppose that \(S\) is chosen, separately at each imaginary frequency, to reproduce \(G_{11}\). From \(g=y/(y^2+t^2)\),

\[
y^2-\frac{y}{g}+t^2=0,\qquad y=\frac12\left[\frac1g+\sqrt{\frac1{g^2}-4t^2}\right].
\]

The plus sign is needed for \(y\to\omega\) at high frequency. The two roots could meet only at \(g=1/(2t)\), but \(g\le1/(2T)<1/(2t)\), so continuity keeps the plus sign at every \(\omega>0\). This construction is pointwise, and in the worked example no causal \(S\) lies behind it. A causal \(S\) is analytic in the upper half plane and, with \(\zeta=z-S\), would give \(G_{11}=\zeta/(\zeta^2-t^2)\). Where \(G_{11}=-i/(2t)\), this equation has the double root \(\zeta=it\), at which \(dG_{11}/d\zeta=0\) and hence \(dG_{11}/dz=0\). The exact \(G_{11}\) takes that value at \(z\approx1.27+0.41i\) eV with a nonzero slope. A causal local self-energy equal on both sites therefore cannot reproduce even \(G_{11}\) exactly. (Two different causal self-energies on the two sites can fit \(G_{11}\), but they then give the wrong \(G_{22}\).) The matched values below serve only to show how much of the bond is missing when \(G_{11}\) is right on the imaginary axis but the intersite term is absent.

The product of the roots is \(t^2\), so the larger root obeys \(y>t\). If \(X<t\), then \(y>X\) at once. If \(X\ge t\), use

\[
y+\frac{t^2}{y}=\frac1g=X+\frac{T^2}{X}>X+\frac{t^2}{X};
\]

the function \(y+t^2/y\) increases for \(y>t\), so again \(y>X\). Therefore

\[
c_{\rm match}=\frac{g\,t}{y}<\frac{g\,T}{X}=c .
\]

The bond order per spin is \(p=\langle c_1^\dagger c_2\rangle=\int_0^\infty c\,d\omega/\pi\). The integral converges without a correction term because the total spectral weight of \(G_{12}\) is zero. The matched bond is thus too weak at every frequency.

Exactly, \(p=\tfrac12(\cos^2\varphi-\sin^2\varphi)=t/R=0.5/1.803=0.277\). The matched self-energy gives 0.086, smaller by a factor of 3.2. The hopping energy \(-4tp\), from two spins and two hopping directions, is \(-0.555\) eV exactly and \(-0.172\) eV for the matched case.

For \(U\gg t\) the missing part can be identified. At \(\omega\gg t\), \(X\simeq\omega+U^2/(4\omega)\) and \(T\simeq t+3tU^2/(4\omega^2)\), with \(T\ll X\). To leading order in \(t/U\),

\[
p\simeq\int_0^\infty\frac{d\omega}{\pi}\,\frac{t\,\omega^2+3tU^2/4}{(\omega^2+U^2/4)^2}
=\frac{t}{2U}+\frac{3t}{2U}=\frac{2t}{U}.
\]

The first term comes from the bare hopping, the second from \(\Sigma_{12}\). In the matched case \(y\simeq1/g\simeq X\), so \(c_{\rm match}\simeq t/X^2\) and just the first term remains. The ratio therefore tends to four; at \(U/t=100\) it is computed as 3.996.

## Other local descriptions

**Atomic self-energy.** With \(S=U^2/(4z)\), the bonding poles solve \(z^2+tz-U^2/4=0\), so \(z=(-t\pm Q)/2\) with \(Q=\sqrt{U^2+t^2}\); the antibonding poles follow from \(t\to-t\). The gap is \(Q-t=2.54\) eV. The occupied weights are \((Q+t)/(2Q)\) and \((Q-t)/(2Q)\), and half their difference is \(p=t/(2Q)=0.082\). The exact gap is \(2(R-t)=\sqrt{U^2+16t^2}-2t\). The two gaps coincide at \(U=\sqrt{48}\,t\approx6.9t\), near the ratio \(U/t=6\) used here, whereas for \(U\gg t\) the atomic one is too large by \(t\). Relative to the gap itself the difference is small: for every \(U\ge6t\) it stays below 4%. Over the same range the atomic bond order is less than a third of the exact one, so a nearly correct gap says little about the bond.

**Exact self-energy with \(\Sigma_{12}\) dropped.** The bonding poles now solve

\[
f(z)=z+t-\frac{U^2}{4}\frac{z}{z^2-9t^2}=0 .
\]

Since \(f(0)=t>0\) and \(f(-t)=-U^2/(32t)<0\), there is a pole between \(-t\) and zero, and its antibonding partner lies at the opposite energy. The gap is below \(2t=1\) eV; here it is 0.49 eV. The bond order, 0.314, is larger than the exact value. The reason is that

\[
\frac{t}{t^2+X^2}-\frac{T}{T^2+X^2}=\frac{(T-t)(tT-X^2)}{(t^2+X^2)(T^2+X^2)}
\]

is positive at low frequency, where \(X^2<tT\), and negative at high frequency; here the low-frequency excess wins. A local approximation need not always weaken the bond. The inequality \(c_{\rm match}<c\) was proved only for the pointwise matching of \(G_{11}\).

**Unrestricted Hartree–Fock.** A static, spin-dependent potential is also site-diagonal. With staggered moment \(m\), the levels are \(\pm\varepsilon\), \(\varepsilon=\sqrt{t^2+(Um/2)^2}\), and self-consistency requires \(m=Um/(2\varepsilon)\). For \(m\ne0\) this gives \(\varepsilon=U/2\), a gap \(U=3\) eV, and the condition \(U>2t\). The occupied up and down orbitals overlap by \(s=t/\varepsilon=2t/U\). Exchanging the two orbitals has expectation value \(s^2=P_S-P_T\), the singlet minus the triplet probability. With \(P_S+P_T=1\),

\[
\langle \mathbf S^2\rangle=2P_T=1-s^2=1-\tfrac19=0.89 .
\]

A singlet has zero. With \(m=0\) the gap would be only \(2t=1\) eV; the larger gap is bought with a broken spin symmetry.

## The intersite term follows the spin correlation

The same \(U\) and \(t\) give a different \(\Sigma_{12}\) in the triplet, whose energy is \(-U/2\). Averaged over its three spin projections, removal of a \(b\) electron leaves an \(a\) electron (pole \(-U/2-t\)), and addition gives \(b^2a\) with energy \(-t\) (pole \(U/2-t\)), each with weight one half:

\[
G_b=\frac{z+t}{(z+t)^2-U^2/4},\qquad \Sigma_b=\frac{U^2/4}{z+t},\qquad
\Sigma_{12}^{\rm trip}=-\frac{U^2}{4}\frac{t}{z^2-t^2}.
\]

The last expression is half of \(\Sigma_b-\Sigma_a\), with \(\Sigma_a\) again obtained from \(t\to-t\). At \(z=iU/2\) the singlet has \(\Sigma_{12}=-0.75\) eV and the triplet \(+0.45\) eV.

Now mix the singlet and the three triplets equally, averaging their Green's functions. At \(t=0\) the singlet and the average over the three triplets have the same site-diagonal Green's function, so to first order in \(t\) averaging \(G\) also averages \(\Sigma_{12}\). For \(|z|\gg t\) the first-order terms of \(\Sigma_{12}\) are \(U^2/(4z^2)\) times \(3t\) and \(-t\), and \(\tfrac14(3t)+\tfrac34(-t)=0\). Oddness in \(t\) makes the next possible term cubic. Doubling \(t/U\) from 0.01 to 0.02 multiplies the computed \(\Sigma_{12}(iU/2)\) by 7.96, close to eight. In the worked example the mixture has 0.08 eV, about a ninth of the singlet's magnitude.

For \(t\ll U\), this mixture represents temperatures well above the singlet–triplet splitting but well below \(U\). There a local self-energy is a good approximation at imaginary frequencies of order \(U\). The cancellation is not complete at finite \(k_BT\): with splitting \(J\simeq4t^2/U\), the singlet weight exceeds one quarter by about \(3J/(16k_BT)\), which leaves \(\Sigma_{12}(iU/2)\simeq-3Jt/(4k_BT)\). This is small against \(t\), but for \(k_BT\ll U\) it is larger than the cubic remainder of the equal mixture and of opposite sign. The worked example, with \(J=0.30\) eV and \(U=3\) eV, has no clear temperature window of this kind. At real frequencies within about \(t\) of the atomic poles \(\pm U/2\), the expansion in \(t\) fails: \(\Sigma_{12}\) of the mixture is close to \(-3t\) at \(\pm U/2\) and has poles about \(t/2\) to either side. At lower imaginary frequencies the small thermal excess of the singlet is amplified by \(U^2/(4\omega^2)\), so \(\Sigma_{12}\) can reach and far exceed \(t\); for \(t/U=0.01\) and \(k_BT=0.005\,U\) it is about \(-60t\) at \(\omega=\pi k_BT\). Even the exactly equal mixture keeps a term of about \(3t^3/\omega^2\), which is \(3t\) at \(\omega=t\). At \(z=iU/2\) and \(t\ll U\), \(\Sigma_{12}\) is close to \(-3t\) in the singlet and to \(+t\) in the triplet, and it cancels to first order in the equal mixture. The quality of the local approximation thus depends on the spin correlation, although \(U\) has not changed.

## What this says about VO₂

"Local" has meant diagonal in single sites. A self-energy local to the whole dimer contains \(\Sigma_{12}\) and suffices for this model. Nor does every singlet need it: at \(U=0\) the filled bonding orbital is a singlet with \(\Sigma=0\).

For the M1 phase of VO₂ the inference is that, as far as hopping between pairs can be treated as weak, a single-atom self-energy omits an essential part of a correlated vanadium pair. The dimer does not predict the gap of the solid, which also involves other orbitals and hopping between pairs. Conversely, a gap obtained with a single-site self-energy is not evidence that the singlet has been described; the intersite propagator and the spin state must be examined too. The numerical output below gives the values for each description.

## Values computed for the example and the checks

```
hopping t: 0.5000 eV
repulsion U: 3.0000 eV
R = sqrt(U^2/4 + 4t^2): 1.8028 eV
ground energy of H: -1.8028 eV
singlet-triplet splitting: 0.3028 eV
exact <S1.S2>: -0.6870
exact <S^2>: 0.0000
Sigma_12 at z=0: -1.5000 eV
Sigma_12 at z=0: -0.0551 hartree
t - Sigma_12 at z=0: 2.0000 eV
2(t - Sigma_12(0)), not the gap: 4.0000 eV
exact G_12 at z=0: 0.5000 1/eV
gapped local alternative 1/t: 2.0000 1/eV
bare splitting 2t: 1.0000 eV
gap, exact: 2.6056 eV
gap, Sigma_12 dropped: 0.4932 eV
gap, atomic self-energy: 2.5414 eV
gap, Hartree-Fock: 3.0000 eV
bond order, exact: 0.2774
bond order, Sigma_12 dropped: 0.3136
bond order, atomic self-energy: 0.0822
bond order, local spectrum matched: 0.0859
bond order, Hartree-Fock: 0.1667
exact/matched bond order: 3.2269
exact/matched bond order at U/t=100: 3.9958
hopping energy, exact: -0.5547 eV
hopping energy, spectrum matched: -0.1719 eV
Hartree-Fock <S^2>: 0.8889
test frequency U/2 on imaginary axis: 1.5000 eV
Sigma_12(iU/2), singlet: -0.7500 eV
Sigma_12(iU/2), triplet: 0.4500 eV
Sigma_12(iU/2), equal mixture: 0.0816 eV
mixture Sigma_12 ratio, t/U=0.02 to 0.01: 7.9563
```
